Universal binding-energy traction law and adhesive avalanche: two Ni(001) contact films

RESULT

Two flat, parallel surfaces attract with the energy per area

E(d) = −W (1 + d/l) exp(−d/l).

Then the attractive traction between them is

σ(d) = dE/dd = (W d/l²) exp(−d/l), with l = √(W/E″(0)).

Its maximum is σ_max = W/(e l), reached at d = l. If the surfaces belong to elastic films of total thickness L and uniaxial-strain modulus M, held at their outer faces, the gap closes by a jump when

M/L < W/(e² l²).

Equivalently, the jump occurs when L exceeds the critical total thickness L_c = e² l² M/W. The jump is called an adhesive avalanche. If M/L ≥ W/(e² l²), the gap is a continuous function of the position of the outer faces.

CONVENTIONS AND PREMISES

The separation d is measured from the equilibrium spacing of the joined interface, so d = 0 is the bonded state. E is zero at infinite separation, W is the work of separation per area, and l is the decay length. Primes on E denote derivatives with respect to d, and e is the base of natural logarithms. Positive σ means attraction.

The surfaces stay flat, parallel and in fixed lateral registry. The films are linearly elastic, and their lateral strains are zero. Their outer faces are bonded to rigid backings, whose positions are controlled. D denotes the gap that the same backing positions would give with unstrained films. The backings move slowly, and damping brings the films to rest in a minimum of the energy.

SMALLEST MODEL

Two moving planes suffice. Plane 1 is the surface of the lower film and is tied to its backing by a spring of stiffness k₁ per area. Plane 2 is the surface of the upper film and is tied to its backing by a spring k₂. Plane 1 moves up by a and plane 2 moves down by b, so that d = D − a − b. The energy per area is

U(a, b) = ½ k₁ a² + ½ k₂ b² + E(D − a − b).

With the series stiffness k = k₁k₂/(k₁ + k₂), the scaled gap x = d/l and the scaled stiffness κ = k l²/W, the solution is as follows.

(1) Equilibrium: D/l = x + x exp(−x)/κ.

(2) Stability: κ > (x − 1) exp(−x).

(3) A jump occurs when κ < e⁻². The gaps at which stability ends are
x_out = 1 − W₀(−eκ) on separation,
x_in = 1 − W₋₁(−eκ) on approach,
where W₀ and W₋₁ are the two real branches of the Lambert function. They satisfy 1 < x_out < 2 < x_in.

(4) At either end point, D/l = x²/(x − 1).

PROOF OF THE TRACTION LAW

Differentiating E gives

E′ = −(W/l) exp(−d/l) + (W/l)(1 + d/l) exp(−d/l) = (W d/l²) exp(−d/l).

A second differentiation gives

E″ = (W/l²)(1 − d/l) exp(−d/l).

At d = 0 this is W/l², which yields l = √(W/E″(0)). E″ changes from positive to negative at d = l, so σ has its maximum there, and inserting d = l gives W/(e l). The integral of σ from d = 0 to infinity is E(∞) − E(0) = W, as the name work of separation requires.

A third differentiation gives

E‴ = (W/l³)(d/l − 2) exp(−d/l).

Therefore E″ falls until d = 2l and rises afterwards. Its lowest value is −W/(e² l²).

PROOF OF THE JUMP CONDITION

Setting the derivatives of U with respect to a and b to zero gives k₁a = σ and k₂b = σ. Hence a + b = σ/k and D = d + σ(d)/k, which is (1) after division by l.

The matrix of second derivatives of U has the diagonal elements k₁ + E″ and k₂ + E″ and the off-diagonal element E″. Its determinant is

k₁k₂ + (k₁ + k₂)E″ = (k₁ + k₂)(k + E″).

If k + E″ > 0, the determinant is positive. Since k is smaller than k₁, the element k₁ + E″ is then positive too, and the equilibrium is a minimum. If k + E″ < 0, the determinant is negative and the equilibrium is a saddle. Inserting E″ gives (2).

For equal films, k₁ = k₂ = 2k, and the eigenvalues are 2k and 2(k + E″). The first belongs to a common translation of both planes. The second belongs to their mutual approach, and this is the motion that becomes unstable.

The slope of (1) is

d(D/l)/dx = 1 − (x − 1) exp(−x)/κ.

The function (x − 1) exp(−x) has its maximum e⁻² at x = 2. For κ ≥ e⁻² the slope is nowhere negative and vanishes at most at one point. D then increases strictly with d, each D has one equilibrium, and the gap follows the backings continuously.

For κ < e⁻² the slope vanishes at two points. With t = x − 1 the condition reads t exp(−t) = eκ, so −t is a Lambert function of −eκ, which proves the formulas in (3). Substituting κ = (x − 1) exp(−x) into (1) gives D/l = x + x/(x − 1) = x²/(x − 1), which is (4).

D rises with x up to x_out, falls between x_out and x_in, and rises again beyond x_in. On approach from a wide gap the planes follow the outer branch down to x_in. For any smaller D the one remaining equilibrium lies on the inner branch, at x < x_out. U grows without bound for large displacements, so this equilibrium is its minimum, and the planes jump to it. On separation the same argument gives a jump outward from x_out. Since x_out > 1, the interface passes its maximum traction before it parts.

COMPARISON WITH ELASTIC FILMS

Let the lower film have thickness L₁ and the displacement u(z), with u = 0 at the backing and u = a at the surface. By the Cauchy–Schwarz inequality,

∫ ½ M (du/dz)² dz ≥ ½ (M/L₁) a²,

with equality for uniform strain. The upper film, of thickness L₂, obeys the same inequality. The two-plane energy with k₁ = M/L₁ and k₂ = M/L₂ is therefore the elastic film energy after minimisation over the interior. The inequality also holds for small changes of u about equilibrium, so interior motion adds no further instability. The series stiffness is

k = 1/(L₁/M + L₂/M) = M/L, with L = L₁ + L₂,

and κ < e⁻² becomes M/L < W/(e² l²). Under the stated premises the small model and the continuous films have the same threshold. The division of L between the two films does not enter.

A layered film can be checked in the same way. Give each film two moving planes and two equal springs q, and let g = E″ be the interface stiffness. The 4 × 4 stiffness matrix has the determinant q³(q + 4g). At g = 0 the matrix is positive definite, and lowering g lowers none of the stabilising springs but weakens the interface, so stability ends at the first zero, g = −q/4. Four springs q in series have the stiffness q/4, and the condition is again k + E″ = 0.

NUMBERS FOR Ni(001) CONTACT FILMS

For a cubic crystal strained along [001] without lateral strain, M = C₁₁. The compiled room-temperature value for nickel is C₁₁ = 248.1 GPa (listed by D. N. Blaschke). The interface parameters are assumed: W = 4 J/m² and l = 0.05 nm. The lengths, tractions and energies below are therefore results of this model, not measured properties of nickel.

The maximum traction is 29.4 GPa, which corresponds to a film strain of 0.119. Linear elasticity is assumed up to this strain. The steepest fall of the traction is W/(e² l²) = 217 GPa/nm, and the critical total thickness is L_c = 1.15 nm.

Case A: two films of 2 nm each.
The stiffness M/L = 62.0 GPa/nm lies below the threshold, so the films jump. The scaled stiffness is κ = 0.0388, compared with e⁻² = 0.135.

Jump on approach:
• backing position D = 0.289 nm
• gap d before and after: 0.225 nm and 0.0142 nm
• traction before and after: 3.99 GPa and 17.1 GPa
• energy released: 1.40 J/m²

Jump on separation:
• backing position D = 0.527 nm
• gap d before and after: 0.0559 nm and 0.527 nm
• traction before and after: 29.2 GPa and 0.0223 GPa
• energy released: 4.12 J/m²

The gaps after the jumps are the other stable solutions of (1) at the same D. Each released energy is the difference of U between the two states, where

U/W = −(1 + x) exp(−x) + ½ κ (D/l − x)².

The two jumps occur at different D, so a cycle of approach and separation encloses a hysteresis loop. Along a stable branch dU/dD = σ, because U is stationary with respect to a and b. The work done by the backings in one cycle therefore equals the sum of the two released energies, 5.52 J/m². It exceeds W in this example, because the films store elastic energy before they part and release it in the jump.

Case B: two films of 0.4 nm each.
Now M/L = 310 GPa/nm lies above the threshold, and the gap closes without a jump. From the slope of (1), the gap changes fastest at d = 2l, where

dd/dD = 1/(1 − W/(e² l² k)) = 3.31.

At that point the surfaces approach each other 3.31 times as fast as the backings do. As L rises towards L_c this factor grows without bound, and beyond L_c the continuous closure is replaced by the avalanche.